# Variance of stochastic trace estimators

The trace of a matrix $A$ can be estimated from products $A\chi$ with random vectors $\chi$. The variance of the estimate fixes how many products a given accuracy requires. We derive it for three kinds of random vector, find how it scales with system size, and evaluate it for the vibrational free energy of an NaCl supercell.

## 1. Premises and notation

Let $A$ be a real symmetric $n\times n$ matrix in an orthonormal basis. Split its squared Frobenius norm into a diagonal and an off-diagonal part:

$$S_{\rm d}=\sum_i |A_{ii}|^2,\qquad S_{\rm o}=\sum_{i\ne j}|A_{ij}|^2,\qquad \|A\|_F^2=\operatorname{Tr}A^2=S_{\rm d}+S_{\rm o}.$$

The sum over $i\neq j$ runs over ordered pairs, so it counts both $(i,j)$ and $(j,i)$.

A real **probe vector** $\chi$ has $n$ independent, identically distributed entries. With $\mathbb E$ for the expectation value, we require

$$\mathbb E[\chi_i]=0,\qquad \mathbb E[\chi_i^2]=1,\qquad \mathbb E[\chi_i^4]=\mu_4<\infty .$$

One probe gives one sample,

$$X=\chi^{T}A\chi=\sum_{i,j}A_{ij}\chi_i\chi_j ,$$

at the price of one matrix–vector product and one scalar product.

## 2. The mean

For $i\ne j$, independence gives $\mathbb E[\chi_i\chi_j]=\mathbb E[\chi_i]\,\mathbb E[\chi_j]=0$. For $i=j$ the expectation is 1. Hence $\mathbb E[\chi_i\chi_j]=\delta_{ij}$ and

$$\mathbb E[X]=\sum_{i,j}A_{ij}\delta_{ij}=\operatorname{Tr}A. \tag{1}$$

The estimator is unbiased for every distribution that meets the premises.

## 3. The variance for real probes

Subtract the mean from $X$, and use $A_{ij}=A_{ji}$ to combine the terms $(i,j)$ and $(j,i)$:

$$X-\operatorname{Tr}A=\sum_i A_{ii}(\chi_i^2-1)+2\sum_{i<j}A_{ij}\chi_i\chi_j .$$

The variance is the expectation of the square of this expression. Three kinds of product occur in the square.

**Diagonal with diagonal.** For $i\ne k$, the factors $\chi_i^2-1$ and $\chi_k^2-1$ are independent and have zero mean. For $i=k$, the expectation is $\mu_4-2+1$. Thus

$$\mathbb E[(\chi_i^2-1)(\chi_k^2-1)]=(\mu_4-1)\,\delta_{ik}.$$

**Diagonal with off-diagonal.** In $(\chi_k^2-1)\chi_i\chi_j$ with $i<j$, at least one of $i$ and $j$ differs from $k$. That entry appears to the first power and is independent of the other factors, so the expectation is zero.

**Off-diagonal with off-diagonal.** In $\chi_i\chi_j\chi_k\chi_l$ with $i<j$ and $k<l$, some entry appears to the first power unless the two pairs coincide. Thus

$$\mathbb E[\chi_i\chi_j\chi_k\chi_l]=\delta_{ik}\delta_{jl}.$$

Adding the surviving terms, and using $\sum_{i<j}A_{ij}^2=S_{\rm o}/2$, we obtain

$$\operatorname{Var}X=(\mu_4-1)S_{\rm d}+4\sum_{i<j}A_{ij}^2=(\mu_4-1)S_{\rm d}+2S_{\rm o}. \tag{2}$$

The distribution of the entries enters through the single number $\mu_4$.

### Random signs

Let $\chi_i=\pm1$ with equal probability. Then $\mu_4=1$ and

$$\operatorname{Var}_{\pm}X=2\sum_{i\ne j}A_{ij}^2 . \tag{3}$$

Since $\mu_4-1$ is the variance of $\chi_i^2$, it cannot be negative. Random signs therefore give the smallest variance among the real probes of Section 1.

### Gaussian entries

For the standard normal density, integration by parts gives $\mathbb E[\chi_i^4]=3\,\mathbb E[\chi_i^2]=3$. Then

$$\operatorname{Var}_{\rm G}X=2S_{\rm d}+2S_{\rm o}=2\|A\|_F^2 . \tag{4}$$

This equals $2\operatorname{Tr}A^2$ and is the same in every orthonormal basis. The variance (3) depends on the basis and vanishes in an eigenbasis of $A$. It is also unchanged when a multiple of the identity is added to $A$, because that leaves the off-diagonal entries as they are.

## 4. The variance for random phases

Now take $\chi_j=e^{\mathrm i\theta_j}$, with independent angles uniform on $[0,2\pi)$, and define $X=\chi^\dagger A\chi$. In this section $A$ may be complex Hermitian; $X$ is real in either case. Because $|\chi_j|^2=1$,

$$X-\operatorname{Tr}A=\sum_{i\ne j}A_{ij}\,e^{\mathrm i(\theta_j-\theta_i)} .$$

The average of $e^{\mathrm i m\theta}$ is zero for every non-zero integer $m$. Each term on the right therefore has zero mean, and the estimator is again unbiased. Its variance is the mean squared modulus of the sum:

$$\operatorname{Var}X=\sum_{i\ne j}\sum_{k\ne l}A_{ij}A_{kl}^{*}\;\mathbb E\!\left[e^{\mathrm i(\theta_j-\theta_i-\theta_l+\theta_k)}\right].$$

A term survives when every angle cancels in the exponent. As $i\ne j$, the angle $\theta_j$ must cancel against $\theta_l$, and then $\theta_i$ against $\theta_k$. This leaves $k=i$ and $l=j$:

$$\operatorname{Var}_{\rm ph}X=\sum_{i\ne j}|A_{ij}|^2 . \tag{5}$$

For random signs the crossed pairing $k=j$, $l=i$ survives too, which is the origin of the factor 2 in (3). For phases it drops out because $\mathbb E[\chi_j^2]=0$.

For real symmetric $A$, write $\chi=\chi'+\mathrm i\chi''$ with real vectors $\chi'$ and $\chi''$. The cross terms cancel by symmetry, so

$$\chi^\dagger A\chi=\chi'^{T}A\chi'+\chi''^{T}A\chi'' .$$

One phase probe thus takes two real matrix–vector products.

## 5. Several probes and the size of the system

Average $I$ independent samples, each of variance $\sigma_1^2$:

$$\bar X=\frac1I\sum_{r=1}^{I}X_r .$$

The mean is still $\operatorname{Tr}A$. Variances of independent variables add, so the standard error of $\bar X$ is

$$\sigma=\sqrt{\frac{I\sigma_1^2}{I^2}}=\frac{\sigma_1}{\sqrt I}. \tag{6}$$

Two sign probes give the variance $S_{\rm o}$, the same as one phase probe. For real $A$, signs and phases are therefore equally accurate at an equal number of real products.

Consider now a family of systems with $N$ atoms and $\nu$ basis functions per atom, so that $n=\nu N$. We make two premises, with constants $b$ and $t$ independent of $N$.

- **Locality:** $S_{\rm o}\le n b^2$.
- **Extensive trace:** $|\operatorname{Tr}A|\ge n t$, with $t>0$.

Locality follows from a sufficiently fast decay of the matrix elements. Suppose the atoms keep a minimum separation in three dimensions, and $|A_{ij}|\le A_0(1+r_{ij}/\xi)^{-p}$. Here $r_{ij}$ is the distance between the atoms carrying $i$ and $j$, and $A_0$, $\xi$ and $p$ are fixed. Each row sum $\sum_{j\ne i}A_{ij}^2$ is then bounded by a constant times

$$\int_0^\infty r^2(1+r/\xi)^{-2p}\,dr ,$$

which is finite for $p>3/2$. Exponential decay satisfies such a bound as well.

For random signs, (3) and (6) give $\sigma\le b\sqrt{2\nu N/I}$. Dividing by $N$, or by $|\operatorname{Tr}A|$, yields the error per atom and the relative error $\varepsilon$:

$$\frac{\sigma}{N}\le b\sqrt{\frac{2\nu}{IN}},\qquad \varepsilon=\frac{\sigma}{|\operatorname{Tr}A|}\le\frac bt\sqrt{\frac{2}{\nu IN}} . \tag{7}$$

The first bound uses locality; the second uses both premises. For phases, the 2 is replaced by 1. For Gaussian entries, $b$ must be chosen so that $\|A\|_F^2\le nb^2$.

If $S_{\rm o}/n$ and $|\operatorname{Tr}A|/n$ tend to positive limits, take these limits as $b^2$ and $t$. The bounds (7) then become asymptotic equalities, and

$$\varepsilon\propto\frac1{\sqrt{IN}},\qquad \sigma\propto\sqrt{\frac NI}.$$

These two laws set the cost. Let $A$ be a polynomial of fixed degree $P$ in a matrix with a bounded number of non-zero entries per row. Horner's rule gives $A\chi$ in $P$ sparse products, so $I$ probes take $O(IPN)$ operations.

- At a fixed error per atom, $I$ falls as $1/N$ until it reaches one. The cost for large $N$ is $O(PN)$.
- At a fixed error of the total, $I$ grows as $N$. The cost is $O(PN^2)$.

## 6. The harmonic free energy as a trace

Take a periodic supercell of $N$ atoms, so that $\nu=3$. Let $\Phi$ be its force-constant matrix and $D_{ij}=\Phi_{ij}/\sqrt{m_im_j}$ its dynamical matrix, where $m_i$ is the mass belonging to coordinate $i$. We assume that all eigenvalues $\lambda=\omega^2$ of $D$ are positive, apart from three zeros for the rigid translations.

A mode of frequency $\omega$ at temperature $T$ has the partition function

$$Z=\sum_{k=0}^\infty e^{-(k+1/2)\hbar\omega/k_BT}=\frac{1}{2\sinh(\hbar\omega/2k_BT)} .$$

Its free energy $-k_BT\ln Z$ is

$$f(\lambda)=k_BT\ln\left[2\sinh\frac{\hbar\sqrt\lambda}{2k_BT}\right].$$

We exclude the translations by defining $f(0)=0$. The modes are independent, so their free energies add:

$$F=\operatorname{Tr}A,\qquad A=f(D).$$

For a vibrating mode, $f$ tends to $\hbar\omega/2>0$ as $T\to0$ and is negative at high temperature. Hence $F$ passes through zero at some temperature. There the relative error is undefined, while the first bound in (7) still applies.

## 7. Numerical illustration: an NaCl supercell

### The model

Place the ions on a simple cubic grid of spacing $d=a/2$, where $a$ is the lattice constant. Na (mass $m_1$) and Cl (mass $m_2$) alternate. The supercell has $L$ sites along each edge, with $L$ even, and $N=L^3$ ions.

As an assumed model, let nearest neighbours be joined by springs, with no other forces. A bond has the energy $\tfrac12k_L\Delta_\parallel^2+\tfrac12k_T\Delta_\perp^2$, where $\Delta_\parallel$ and $\Delta_\perp$ are the relative displacements along and across it. All results below are those of this model.

The three Cartesian directions decouple and contribute equally to $F$, $S_{\rm d}$ and $S_{\rm o}$. For displacements along $x$, a plane wave of wave vector $\mathbf q$ on the two sublattices reduces $D$ to

$$M(\mathbf q)=\begin{pmatrix}K/m_1&-g/\sqrt{m_1m_2}\\-g/\sqrt{m_1m_2}&K/m_2\end{pmatrix},$$

$$K=2k_L+4k_T,\qquad g=2k_L\cos q_xd+2k_T(\cos q_yd+\cos q_zd).$$

Its eigenvalues are $\lambda_\pm=s\pm R$, with

$$s=\frac K2\left(\frac1{m_1}+\frac1{m_2}\right),\qquad \delta=\frac K2\left(\frac1{m_1}-\frac1{m_2}\right),\qquad R=\sqrt{\delta^2+\frac{g^2}{m_1m_2}} .$$

To fix the springs, use $\lambda_+\lambda_-=(K^2-g^2)/(m_1m_2)$. At small $q$, $\lambda_+\to2s$, so $\lambda_-\simeq2(K-g)/(m_1+m_2)$. Expanding the cosines and introducing the density $\rho=(m_1+m_2)/2d^3$ gives

$$\rho\,\omega^2\simeq\frac{k_Lq_x^2+k_T(q_y^2+q_z^2)}{d}.$$

Along a cube axis, longitudinal and transverse sound waves in a cubic crystal obey $\rho\omega^2=C_{11}q^2$ and $\rho\omega^2=C_{44}q^2$. We match these by setting $k_L=C_{11}d$ and $k_T=C_{44}d$.

### The trace and the two norms

Define $u=[f(\lambda_+)+f(\lambda_-)]/2$ and $v=[f(\lambda_+)-f(\lambda_-)]/2$. Then

$$f(M)=u\,\mathbb 1+\frac vR\,(M-s\,\mathbb 1),$$

because both sides act identically on the two eigenvectors of $M$. The diagonal entries of $f(M)$ are $u\pm v\delta/R$.

Let $\langle\cdot\rangle$ be the average over the $N$ wave vectors with components $2\pi\ell/(Ld)$, $\ell=0,\dots,L-1$. This grid covers each $2\times2$ block twice, since $\mathbf q$ and $\mathbf q+\mathbf Q$, with $\mathbf Q=(\pi/d)(1,1,1)$, describe the same pair of modes. All sites of one sublattice are equivalent, so $A_{ii}=\langle u\rangle\pm\langle v\delta/R\rangle$, with the upper sign for Na. Summing over sites and directions gives

$$F=3N\langle u\rangle,\qquad \|A\|_F^2=3N\langle u^2+v^2\rangle,\qquad S_{\rm d}=3N\left[\langle u\rangle^2+\langle v\delta/R\rangle^2\right], \tag{8}$$

and $S_{\rm o}=\|A\|_F^2-S_{\rm d}$.

The eigenvalue $\lambda_-$ vanishes where $|g|=K$, that is at $\mathbf q=0$ and $\mathbf Q$, and it does so quadratically. Near these points $f(\lambda_-)$ diverges logarithmically. Since $\int q^2\ln^2q\,dq$ converges at $q=0$, the averages in (8) have finite limits as $L\to\infty$. The model therefore satisfies the locality premise.

### Numbers

We use compiled values at 300 K: $a$ = 5.64 Å (Wikipedia), and $C_{11}$ = 49.5 GPa and $C_{44}$ = 12.66 GPa (X. Wang et al. 2016). They give $k_L$ = 14.0 N/m and $k_T$ = 3.57 N/m. The masses are $m_1$ = 22.99 amu and $m_2$ = 35.45 amu, and the temperature is 300 K.

The table lists the standard error per ion for one probe, evaluated from (3), (4), (5) and (8). The last column refers to random signs.

| $L$ | $N$ | $F/N$ (meV) | $\sigma_1/N$, signs (meV) | $\sigma_1/N$, Gaussian (meV) | $\sigma_1/N$, phases (meV) | $\varepsilon\sqrt{IN}$ |
|---|---|---|---|---|---|---|
| 4 | 64 | −24.6 | 2.59 | 3.74 | 1.83 | 0.843 |
| 6 | 216 | −25.7 | 1.45 | 2.10 | 1.02 | 0.828 |
| 8 | 512 | −26.0 | 0.955 | 1.38 | 0.675 | 0.831 |

While $N$ grows by a factor of 8, the last column varies by less than a tenth, in line with $\varepsilon\propto1/\sqrt{IN}$. In the largest cell, a single sign probe has a relative error of 3.67 %. A Gaussian probe has 2.10 times the variance of a sign probe there, because it adds the term $2S_{\rm d}$.

By (6), a target error $\sigma$ requires $I=\sigma_1^2/\sigma^2$ probes, rounded up. A standard error of 0.1 meV per ion takes 673 sign probes for $L=4$ and 92 for $L=8$. A standard error of 10 meV in the free energy of the whole cell takes 276 sign probes for $L=4$ and 2393 for $L=8$.